**Positive-energy dipole sum of a Dirac electron, tested by diagonalization**

The program tests that the dipole oscillator-strength sum over positive-energy Dirac states is S₊ = 1 − (5/6)⟨p²⟩/(mc)² to leading relativistic order, which is 1 − (5/6)(Zα)² for 1s. Here m is the electron mass, p its momentum, Z the nuclear charge number and α the fine-structure constant. Symbolic algebra asserts the coefficient 5/6 and shows that the spin-orbit, Darwin and spin-dipole terms drop out at order 1/c². Explicit 4×4 matrices assert the rotated position operator at low momentum and the link between the curvature of the free energy and the coupling to negative energies. The Dirac-Coulomb sum is then computed in a Laguerre basis, with assertions on the 2p levels, the gap between positive and negative energies, the vanishing sum over all states and convergence with basis size. The coefficient extrapolated to Zα = 0 is 0.8327, against 5/6 = 0.8333. For Z = 20 the formula gives 0.98225 and the diagonalization 0.98302; for Z = 50 the values are 0.8891 and 0.9065. The growing difference shows the higher-order terms that the formula leaves out.

## Verification by program

```python
"""Dipole oscillator-strength sum of a Dirac electron over positive-energy states.

Result under test, for a bound state 0 in a local potential:
    S_plus = (2m/3 hbar^2) sum_{n positive} (E_n - E_0) |<n|r|0>|^2
           = 1 - (5/6) <p^2>/(m c)^2 + higher order,
and for 1s in a Coulomb field 1 - (5/6) (Z alpha)^2 + order (Z alpha)^4.
Symbols: a = Z alpha; kappa = Dirac angular quantum number; energies in m c^2;
radial variable rho = r * a * m c / hbar, in which 1s decays as exp(-rho).
The sum is computed by diagonalizing the radial Dirac-Coulomb Hamiltonian.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, null_space
from scipy.special import eval_genlaguerre, gammaln, roots_genlaguerre

alpha = const.fine_structure
m_e, c_light, hbar = const.m_e, const.c, const.hbar


# ---------- kinetic curvature and mean square momentum, symbolically ----------
px, py, pz, q = sp.symbols("px py pz q", positive=True)
energy_p = sp.sqrt(1 + px**2 + py**2 + pz**2)          # units m = c = 1
third_laplacian = sum(sp.diff(energy_p, k, 2) for k in (px, py, pz)) / 3
along_z = third_laplacian.subs({px: 0, py: 0}).subs(pz, q)
series_p = sp.series(sp.simplify(along_z), q, 0, 4).removeO()
curvature_coefficient = -sp.expand(series_p).coeff(q, 2)
assert sp.expand(series_p).coeff(q, 0) == 1
assert curvature_coefficient == sp.Rational(5, 6)

rad = sp.symbols("rad", positive=True)
psi_1s = sp.exp(-rad) / sp.sqrt(sp.pi)                  # lengths in a0/Z
minus_laplacian = -sp.diff(rad**2 * sp.diff(psi_1s, rad), rad) / rad**2
mean_p2 = sp.integrate(sp.expand(4 * sp.pi * rad**2 * psi_1s * minus_laplacian),
                       (rad, 0, sp.oo))                 # units (Z alpha m c)^2
assert sp.simplify(mean_p2 - 1) == 0


# ---------- only the p^4 term changes the double commutator at order 1/c^2 ----
def check_double_commutator():
    """Arbitrary coefficients of spin-orbit, Darwin and spin-dipole terms."""
    x, y, z = coords = sp.symbols("x y z", real=True)
    so, dar, spin_dip = sp.symbols("so dar spin_dip")
    pot = sp.Function("V")(*coords)
    spinor = sp.Matrix([sp.Function("u")(*coords), sp.Function("w")(*coords)])
    sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
           sp.Matrix([[1, 0], [0, -1]])]

    def mom(f, i):
        return -sp.I * f.diff(coords[i])

    def lap(f):
        return f.diff(x, 2) + f.diff(y, 2) + f.diff(z, 2)

    def h_zero(f):
        return -lap(f) / 2 + pot * f

    def h_one(f):
        out = -lap(lap(f)) / 8 + dar * lap(pot) * f
        for i in range(3):
            for j in range(3):
                for k in range(3):
                    sign = sp.LeviCivita(i, j, k)
                    if sign != 0:
                        out += so * sign * pot.diff(coords[i]) * (sig[k] * mom(f, j))
        return out

    def pos(f):
        return z * f

    def dip(f):
        return spin_dip * (sig[1] * mom(f, 0) - sig[0] * mom(f, 1))

    def comm(op1, op2):
        return lambda f: op1(op2(f)) - op2(op1(f))

    zeroth = comm(pos, comm(h_zero, pos))(spinor)
    assert (zeroth - spinor).expand() == sp.zeros(2, 1)
    first = (comm(pos, comm(h_one, pos))(spinor)
             + comm(dip, comm(h_zero, pos))(spinor)
             + comm(pos, comm(h_zero, dip))(spinor))
    expected = lap(spinor) / 2 + spinor.diff(z, 2)      # -(p^2/2 + p_z^2)
    assert (first - expected).expand() == sp.zeros(2, 1)


check_double_commutator()


# ---------- free Dirac matrices: rotated position, and negative-state coupling
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
alpha_mat = [np.kron(np.array([[0, 1], [1, 0]]), s) for s in pauli]
beta_mat = np.diag([1.0, 1.0, -1.0, -1.0]).astype(complex)


def free_energy(p):
    return np.sqrt(1 + p @ p)


def fw_rotation(p):
    e = free_energy(p)
    odd = beta_mat @ sum(p[i] * alpha_mat[i] for i in range(3))
    return ((e + 1) * np.eye(4) + odd) / np.sqrt(2 * e * (e + 1))


p_test = np.array([0.03, -0.02, 0.05])
unit_z = np.array([0.0, 0.0, 1.0])
step = 1e-4
d_rot = (fw_rotation(p_test + step * unit_z).conj().T
         - fw_rotation(p_test - step * unit_z).conj().T) / (2 * step)
shift_z = 1j * fw_rotation(p_test) @ d_rot
low_order_shift = (p_test[0] * pauli[1] - p_test[1] * pauli[0]) / 4
assert np.abs(shift_z[:2, :2] - low_order_shift).max() < 1e-4   # order p^3 left
assert np.abs(low_order_shift).max() > 5e-3
assert np.abs(shift_z[:2, 2:] + 0.5j * pauli[2]).max() < 5e-3   # order p^2 left

p_big = np.array([0.4, -0.3, 0.7])
h_free = beta_mat + sum(p_big[i] * alpha_mat[i] for i in range(3))
levels, vectors = np.linalg.eigh(h_free)
coupling = vectors[:, :2].conj().T @ alpha_mat[2] @ vectors[:, 3]
from_negative = 2 * np.sum(np.abs(coupling)**2) / (levels[3] - levels[0])
h = 1e-3
curvature = (free_energy(p_big + h * unit_z) - 2 * free_energy(p_big)
             + free_energy(p_big - h * unit_z)) / h**2
assert abs(from_negative - curvature) < 1e-6


# ---------- Dirac-Coulomb sum by diagonalization ------------------------------
def channel(a, kappa, size):
    """Energies and radial integrals of r (in hbar/mc) from 1s to one p channel."""
    g0 = np.sqrt(1 - a * a)
    g = np.sqrt(kappa * kappa - a * a)
    index = np.arange(size)
    norm = np.sqrt(2.0) * np.exp(0.5 * (gammaln(index + 1)
                                        - gammaln(index + 2 * g + 1)))

    def poly(t):
        return np.array([norm[i] * eval_genlaguerre(i, 2 * g, t) for i in index])

    t, w = roots_genlaguerre(size + 3, 2 * g - 1)
    base = poly(t)
    slope = np.zeros_like(base)
    for i in range(1, size):
        slope[i] = -norm[i] * eval_genlaguerre(i - 1, 2 * g + 1, t)
    deriv = (g - t / 2) * base + t * slope
    overlap = 0.5 * (base * w * t) @ base.T
    assert np.abs(overlap - np.eye(size)).max() < 1e-9
    inv_rho = (base * w) @ base.T
    d_rho = (base * w) @ deriv.T
    lower = a * (d_rho + kappa * inv_rho)
    one = np.eye(size)
    ham = np.block([[one - a * a * inv_rho, lower.T],
                    [lower, -one - a * a * inv_rho]])

    t2, w2 = roots_genlaguerre(size + 3, g + g0 + 1)
    norm_1s = np.sqrt(2.0) * np.exp(-0.5 * gammaln(2 * g0 + 1))
    radial = 0.25 * norm_1s * (poly(t2) @ w2)
    source = np.concatenate([np.sqrt((1 + g0) / 2) * radial,
                             -np.sqrt((1 - g0) / 2) * radial]) / a
    if kappa > 0:
        # Large component starts one power of r higher than the small one, so
        # the small space holds (d/dr + kappa/r) of every large function. This
        # prevents a spurious positive root. Large and small functions stay
        # separate, so the small ones alone keep the negative roots below -1.
        origin = poly(np.array([0.0]))[:, 0]
        row = np.concatenate([origin, np.zeros(size)])
        keep = null_space((row / np.linalg.norm(row))[None, :])
        ham, source = keep.T @ ham @ keep, keep.T @ source
    eps, vec = eigh((ham + ham.T) / 2)
    return eps, source @ vec


def dipole_sums(a, size=60):
    """Sums for 1s; angular weights of z are 1/9 (p1/2) and 2/9 (p3/2)."""
    g0 = np.sqrt(1 - a * a)
    exact_2p = {1: np.sqrt((1 + g0) / 2), -2: np.sqrt(1 - a * a / 4)}
    out = {"plus": 0.0, "minus": 0.0, "f2p": 0.0, "neg_z2": 0.0}
    for kappa, weight in ((1, 1 / 9), (-2, 2 / 9)):
        eps, integral = channel(a, kappa, size)
        strength = 2 * weight * (eps - g0) * integral**2
        positive = eps > 0
        # the p1/2 large component lacks its exact leading power at the nucleus;
        # a spurious root near 1s would miss by about 0.4 a^2
        assert abs(eps[positive][0] - exact_2p[kappa]) < 1e-3 * a**4
        assert eps[~positive].max() < -0.999
        out[kappa] = strength[positive].sum()
        out["plus"] += out[kappa]
        out["minus"] += strength[~positive].sum()
        out["f2p"] += strength[positive][0]
        out["neg_z2"] += weight * np.sum(integral[~positive]**2)
    # Sum over all states. In p3/2, r times the 1s spinor has another noninteger
    # power of r than the basis, so its expansion is convergent but not finite.
    assert abs(out["plus"] + out["minus"]) < 1e-5
    return out


scan = {a: dipole_sums(a) for a in (0.04, 0.08, 0.16)}
slope_of = {a: (1 - s["plus"]) / a**2 for a, s in scan.items()}
extrapolated = (4 * slope_of[0.04] - slope_of[0.08]) / 3
# the extrapolation removes the a^2 term of the slope; higher terms remain
assert abs(extrapolated - 5 / 6) < 3e-3
for a in (0.04, 0.08):
    assert abs(slope_of[a] - 5 / 6) < 10 * a**2
assert abs(scan[0.04]["f2p"] - 2**13 / 3**9) < 2e-3     # nonrelativistic limit
assert abs(scan[0.04]["neg_z2"] - 0.25) < 5e-3

print("Constants and analytic coefficients")
print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"m c = {m_e * c_light:.6e} kg m/s")
print(f"hbar/(m c) = {hbar / (m_e * c_light):.6e} m")
print(f"coefficient from Laplacian of E_p = {curvature_coefficient}"
      f" = {float(curvature_coefficient):.6f}")
print("Scan: slope = (1 - S_plus)/(Z alpha)^2, dimensionless")
for a, s in scan.items():
    print(f"Z alpha = {a:.2f}: S_plus = {s['plus']:.8f}, slope = {slope_of[a]:.5f}")
print(f"slope extrapolated to Z alpha = 0: {extrapolated:.5f}")
print(f"1s-2p strength at Z alpha = 0.04: {scan[0.04]['f2p']:.5f}")
print(f"nonrelativistic 1s-2p strength: {2**13 / 3**9:.5f}")
print("negative-state sum of |z|^2 at Z alpha = 0.04, in (hbar/mc)^2:"
      f" {scan[0.04]['neg_z2']:.5f}")

for Z, tol in ((20, 2e-5), (50, 2e-4)):
    a = Z * alpha
    result = dipole_sums(a)
    smaller = dipole_sums(a, size=44)
    change = abs(result["plus"] - smaller["plus"])
    assert change < tol                                 # basis convergence
    formula = 1 - float(curvature_coefficient) * a**2 * float(mean_p2)
    remainder = result["plus"] - formula
    print(f"Hydrogen-like ion, Z = {Z}")
    print(f"  Z alpha = {a:.6f}, (Z alpha)^2 = {a * a:.6f}")
    print(f"  <p^2> = {float(mean_p2) * (a * m_e * c_light)**2:.5e} kg^2 m^2/s^2")
    print(f"  formula 1 - (5/6)(Z alpha)^2 = {formula:.6f}")
    print(f"  S_plus by diagonalization = {result['plus']:.6f}")
    print(f"  part from p1/2 = {result[1]:.6f}, from p3/2 = {result[-2]:.6f}")
    print(f"  negative-energy sum = {result['minus']:.6f}")
    print(f"  S_plus - formula = {remainder:.6f}")
    print(f"  the same over (Z alpha)^4 = {remainder / a**4:.4f}")
    print(f"  change of S_plus, basis 44 to 60 = {change:.1e}")

print(f"Hydrogen, Z = 1: formula gives 1 - S_plus = {5 / 6 * alpha**2:.4e}")
print("no test failed")
```

Running it gives:

```
Constants and analytic coefficients
fine-structure constant alpha = 0.007297353
m c = 2.730925e-22 kg m/s
hbar/(m c) = 3.861593e-13 m
coefficient from Laplacian of E_p = 5/6 = 0.833333
Scan: slope = (1 - S_plus)/(Z alpha)^2, dimensionless
Z alpha = 0.04: S_plus = 0.99867270, slope = 0.82956
Z alpha = 0.08: S_plus = 0.99475161, slope = 0.82006
Z alpha = 0.16: S_plus = 0.97974184, slope = 0.79133
slope extrapolated to Z alpha = 0: 0.83273
1s-2p strength at Z alpha = 0.04: 0.41591
nonrelativistic 1s-2p strength: 0.41620
negative-state sum of |z|^2 at Z alpha = 0.04, in (hbar/mc)^2: 0.24947
Hydrogen-like ion, Z = 20
  Z alpha = 0.145947, (Z alpha)^2 = 0.021301
  <p^2> = 1.58858e-45 kg^2 m^2/s^2
  formula 1 - (5/6)(Z alpha)^2 = 0.982250
  S_plus by diagonalization = 0.983024
  part from p1/2 = 0.321033, from p3/2 = 0.661991
  negative-energy sum = -0.983024
  S_plus - formula = 0.000774
  the same over (Z alpha)^4 = 1.7064
  change of S_plus, basis 44 to 60 = 8.6e-08
Hydrogen-like ion, Z = 50
  Z alpha = 0.364868, (Z alpha)^2 = 0.133128
  <p^2> = 9.92865e-45 kg^2 m^2/s^2
  formula 1 - (5/6)(Z alpha)^2 = 0.889060
  S_plus by diagonalization = 0.906499
  part from p1/2 = 0.268464, from p3/2 = 0.638035
  negative-energy sum = -0.906499
  S_plus - formula = 0.017439
  the same over (Z alpha)^4 = 0.9840
  change of S_plus, basis 44 to 60 = 8.3e-07
Hydrogen, Z = 1: formula gives 1 - S_plus = 4.4376e-05
no test failed
```
